**Gillespie simulation of a four-state oxide defect against its rate matrix**

The program simulates a defect with states 1, 2', 2 and 1' under constant bias, where `K[i, j]` is the rate from state j to state i and `pi` is the normalized null vector of `K`. It asserts that simulated time fractions agree with `pi`, and that relaxation times `tau_sim` from counted propagators agree with `tau`, the values of −1/(nonzero eigenvalues of `K`), each within five standard errors. It also asserts the parabola-crossing barrier, the Boltzmann form of `pi`, the predicted sampling errors, and the capture and emission times. The output gives a charged occupancy of 0.808 and relaxation times of 4.89, 0.405 and 0.205 ms, with the simulation in agreement. A two-state estimate of the slow time is 5% too long, and this error nearly vanishes when the metastable states are made short-lived. Multiplying separately estimated rate factors for four neglected effects, as if they were independent, shortens the slow time to about 2.3 ms. With the assumed HfO₂ barrier of 2 eV and tunnelling mass of 0.2 electron masses, gate exchange in this model is negligible for 4 nm HfO₂ but dominates for 2 nm; the 4 nm result is sensitive to both values.

## Numerical check

```python
"""Four-state oxide defect under constant bias: Gillespie simulation against
the rate matrix.

Result under test: for dp/dt = K p, the time-averaged occupancies of simulated
trajectories equal the null vector of K, and the relaxation times extracted
from simulated ensembles equal -1/(nonzero eigenvalues of K).

States, in array order: 1 (neutral), 2' (positive, metastable),
2 (positive), 1' (neutral, metastable). K[i, j] is the rate from j to i.
Energies in eV, lengths in nm, rates in 1/s, oxide field in MV/cm.
trap level = electron level of the defect minus the channel Fermi level.
"""
from bisect import bisect_right
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit, ive

rng = np.random.default_rng(20117)
NAMES = ["1", "2'", "2", "1'"]
q = const.e

# Device and rough material parameters
temperature = 398.15
kT = const.k * temperature / q
field = 5.0
depth = 0.6
interlayer = 1.0
highk_thickness = 4.0
eps_ox, eps_hk = 3.9, 20.0
hole_barrier, ox_mass = 4.5, 0.4
inversion_thickness = 1.0
velocity, cross_section = 1e7, 1e-15       # cm/s, cm^2
attempt = 1e13

# Defect parameters
level_at_interface = -0.37
height_1m, height_2m = 0.10, 0.12          # 1' above 1, 2' above 2
relax_a, relax_b = 1.8, 2.0                # pairs 1-2' and 1'-2
barrier_2m_2, barrier_1m_1 = 0.75, 0.78

level_a = level_at_interface + 0.1 * field * depth
level_b = level_a + height_1m + height_2m


def decay_constant(mass, barrier_eV):
    """Wave-function decay constant in 1/nm."""
    return np.sqrt(2 * mass * const.m_e * barrier_eV * q) / const.hbar * 1e-9


kappa_ox = decay_constant(ox_mass, hole_barrier)
tunnel = np.exp(-2 * kappa_ox * depth)
sheet = const.epsilon_0 * eps_ox * field * 1e8 / q          # 1/m^2
hole_density = sheet * 1e-4 / (inversion_thickness * 1e-7)  # 1/cm^3
prefactor = hole_density * velocity * cross_section * tunnel


def barrier(relax, dG):
    return (relax + dG) ** 2 / (4 * relax)


def crossing(relax, dG, stiffness=1.0):
    """Barrier from a numerical search for the crossing of two parabolas."""
    u = brentq(lambda x: relax * x**2 - stiffness * relax * (x - 1)**2 - dG,
               0, 1, xtol=1e-14)
    return relax * u**2


def set_diagonal(K):
    K = K.copy()
    np.fill_diagonal(K, 0)
    np.fill_diagonal(K, -K.sum(axis=0))
    return K


def rate_matrix(scale_a=1.0, scale_b=1.0):
    K = np.zeros((4, 4))
    K[1, 0] = scale_a * prefactor * np.exp(-barrier(relax_a, -level_a) / kT)
    K[0, 1] = scale_a * prefactor * np.exp(-barrier(relax_a, level_a) / kT)
    K[2, 3] = scale_b * prefactor * np.exp(-barrier(relax_b, -level_b) / kT)
    K[3, 2] = scale_b * prefactor * np.exp(-barrier(relax_b, level_b) / kT)
    K[2, 1] = attempt * np.exp(-barrier_2m_2 / kT)
    K[1, 2] = attempt * np.exp(-(barrier_2m_2 + height_2m) / kT)
    K[0, 3] = attempt * np.exp(-barrier_1m_1 / kT)
    K[3, 0] = attempt * np.exp(-(barrier_1m_1 + height_1m) / kT)
    return set_diagonal(K)


def null_vector(K):
    v = np.linalg.svd(K)[2][-1]
    return v / v.sum()


def relaxation_rates(K):
    """Three nonzero decay rates, slowest first."""
    return np.sort(-np.linalg.eigvals(K).real)[1:]


K = rate_matrix()
exit_rate = -np.diag(K)
pi = null_vector(K)
decay = relaxation_rates(K)
tau = 1 / decay

# Barrier formula against numerical crossing
for relax, dG in [(relax_a, -level_a), (relax_b, -level_b), (relax_b, 0.7)]:
    assert abs(crossing(relax, dG) - barrier(relax, dG)) < 1e-10

# Null vector against Boltzmann weights of the state free energies
free_energy = np.array([0, -level_a, -level_a - height_2m, height_1m])
boltzmann = np.exp(-free_energy / kT)
boltzmann /= boltzmann.sum()
assert np.allclose(pi, boltzmann, rtol=1e-8)

# Detailed balance makes K similar to a symmetric matrix
root = np.sqrt(pi)
symmetric = K * root[None, :] / root[:, None]
assert np.allclose(symmetric, symmetric.T, rtol=1e-7, atol=1e-7)
sym_rates = np.sort(-np.linalg.eigvalsh((symmetric + symmetric.T) / 2))[1:]
assert np.allclose(sym_rates, decay, rtol=1e-8)

# One long Gillespie trajectory
jump = K.T.copy()
np.fill_diagonal(jump, 0)
cumulative = np.cumsum(jump, axis=1)
cumulative /= cumulative[:, -1:]
rows = cumulative.tolist()
n_events = 800_000
sequence = []
state = 0
for r in rng.random(n_events).tolist():
    sequence.append(state)
    state = bisect_right(rows[state], r)
sequence = np.array(sequence)
dwell = rng.standard_exponential(n_events) / exit_rate[sequence]
clock = np.concatenate([[0], np.cumsum(dwell)])
total_time = clock[-1]

# Occupancies and their errors from blocks of equal duration
n_blocks = 200
edges = np.linspace(0, total_time, n_blocks + 1)
blocks = np.array([
    np.diff(np.interp(edges, clock,
                      np.concatenate([[0], np.cumsum(dwell * (sequence == i))])))
    for i in range(4)]) / (total_time / n_blocks)
occupancy = blocks.mean(axis=1)
occ_error = blocks.std(axis=1, ddof=1) / np.sqrt(n_blocks)
assert np.all(np.abs(occupancy - pi) < 5 * occ_error)
assert np.all(occ_error < 0.03 * pi)

# Error predicted from the deviation matrix; 200 blocks fix it to about 5 %
projector = np.outer(pi, np.ones(4))
deviation = np.linalg.inv(projector - K) - projector
predicted_error = np.sqrt(2 * pi * np.diag(deviation) / total_time)
assert np.all(np.abs(occ_error / predicted_error - 1) < 0.25)

# Fraction of visits is not the fraction of time
visits = np.bincount(sequence, minlength=4) / n_events
visit_theory = pi * exit_rate / (pi @ exit_rate)
assert np.all(np.abs(visits - visit_theory) < 0.01)
assert np.max(np.abs(visits - pi)) > 0.1


def propagate(start, n, duration):
    """Final states of n Gillespie trajectories of given duration."""
    states = np.full(n, start)
    time = np.zeros(n)
    active = np.arange(n)
    while active.size:
        time[active] += rng.standard_exponential(active.size) \
            / exit_rate[states[active]]
        active = active[time[active] < duration]
        r = rng.random(active.size)
        states[active] = (r[:, None] >= cumulative[states[active]]).sum(axis=1)
    return states


# Relaxation times from eigenvalues of the counted propagator
n_groups, group_size = 20, 5000
n_runs = n_groups * group_size
tau_sim, tau_error = np.zeros(3), np.zeros(3)
worst_z = 0.0
for k in range(3):
    duration = tau[k]
    counted = np.zeros((n_groups, 4, 4))
    for start in range(4):
        final = propagate(start, n_runs, duration).reshape(n_groups, group_size)
        for i in range(4):
            counted[:, i, start] = (final == i).mean(axis=1)

    def mode_time(P):
        mu = np.sort(np.linalg.eigvals(P).real)[::-1][k + 1]
        return -duration / np.log(mu)

    pooled = counted.mean(axis=0)
    tau_sim[k] = mode_time(pooled)
    tau_error[k] = np.std([mode_time(P) for P in counted], ddof=1) \
        / np.sqrt(n_groups)
    exact = expm(K * duration)
    z = np.abs(pooled - exact) / np.sqrt(exact * (1 - exact) / n_runs)
    worst_z = max(worst_z, z.max())
assert np.all(np.abs(tau_sim - tau) < 5 * tau_error)
assert np.all(tau_error < 0.03 * tau)
assert worst_z < 5


def passage_time(K, start, end):
    """Mean first-passage time between stable states, both paths included."""
    out = -np.diag(K)
    top = 1 + sum(K[m, start] / out[m] for m in (1, 3))
    bottom = sum(K[m, start] * K[end, m] / out[m] for m in (1, 3))
    return top / bottom


capture, emission = passage_time(K, 0, 2), passage_time(K, 2, 0)
for start, end, value in [(0, 2, capture), (2, 0, emission)]:
    keep = [i for i in range(4) if i != end]
    solved = np.linalg.solve(K[np.ix_(keep, keep)].T, -np.ones(3))
    assert np.isclose(solved[keep.index(start)], value, rtol=1e-9)

stable = (sequence == 0) | (sequence == 2)
labels, arrivals = sequence[stable], clock[:-1][stable]
change = np.flatnonzero(np.diff(labels)) + 1
spans, span_start = np.diff(arrivals[change]), labels[change][:-1]
passage_sim, passage_error = [], []
for start, value in [(0, capture), (2, emission)]:
    sample = spans[span_start == start]
    passage_sim.append(sample.mean())
    passage_error.append(sample.std(ddof=1) / np.sqrt(sample.size))
    assert abs(passage_sim[-1] - value) < 5 * passage_error[-1]


def two_state_gap(K):
    estimate = 1 / (1 / passage_time(K, 0, 2) + 1 / passage_time(K, 2, 0))
    return estimate, abs(estimate * relaxation_rates(K)[0] - 1)


two_state, gap = two_state_gap(K)
K_fast = K.copy()
K_fast[:, [1, 3]] *= 100
gap_fast = two_state_gap(K_fast)[1]
assert gap < 0.15 and gap_fast < gap / 30

# Neglected: energy spread of holes in one two-dimensional subband
subband_mass = 0.6
filling = sheet * const.pi * const.hbar**2 \
    / (subband_mass * const.m_e * kT * q)
eta = np.log(np.expm1(filling))


def spread_factor(relax, level):
    def captured(e):
        u = eta * kT - e
        return expit(u / kT) * np.exp(
            -(barrier(relax, u - level) - barrier(relax, -level)) / kT)

    def emitted(e):
        u = eta * kT - e
        return expit(-u / kT) * np.exp(
            -(barrier(relax, level - u) - barrier(relax, level)) / kT)

    c, m = [quad(f, 0, 1.5, limit=300, epsabs=1e-12)[0] / (kT * filling)
            for f in (captured, emitted)]
    assert np.isclose(c, m, rtol=1e-6)
    return c


# Neglected: quantized phonons of one effective mode
phonon = 0.05


def log_line(relax, p, hw):
    """Log probability that p phonons are released (thermal average)."""
    S, n = relax / hw, 1 / np.expm1(hw / kT)
    z = 2 * S * np.sqrt(n * (n + 1))
    return (-S * (2 * n + 1) + z + 0.5 * p * np.log((n + 1) / n)
            + np.log(ive(np.abs(p), z)))


def phonon_factor(relax, dG, hw):
    classical = -barrier(relax, dG) / kT \
        - 0.5 * np.log(4 * np.pi * relax * kT)
    return np.exp(log_line(relax, -dG / hw, hw) - np.log(hw) - classical)


p = np.arange(-150, 251)
line = np.exp(log_line(relax_a, p, phonon))
assert abs(line.sum() - 1) < 1e-8
assert abs((p * line).sum() - relax_a / phonon) < 1e-6
assert abs(phonon_factor(relax_a, -level_a, 0.002) - 1) < 0.01

# Neglected: barrier tilt, and a charged state with 10 % lower stiffness
tilted = quad(lambda x: decay_constant(ox_mass, hole_barrier - 0.1 * field * x),
              0, depth)[0]
tilt_factor = np.exp(2 * kappa_ox * depth - 2 * tilted)
pairs = [(relax_a, level_a), (relax_b, level_b)]
spread = [spread_factor(r, a) for r, a in pairs]
quantum = [phonon_factor(r, -a, phonon) for r, a in pairs]
soft = [np.exp((barrier(r, -a) - crossing(r, -a, 0.9)) / kT) for r, a in pairs]
combined = [s * w * c * tilt_factor for s, w, c in zip(spread, quantum, soft)]
K_corrected = rate_matrix(*combined)
assert np.allclose(null_vector(K_corrected), pi, rtol=1e-7)
tau_corrected = 1 / relaxation_rates(K_corrected)[0]

# Neglected: exchange with the metal gate
gate_carriers = 3e20                      # 1/cm^3 within about kT
kappa_hk = decay_constant(0.2, 2.0)
fixed_offset = 0.6                        # surface potential and work function


def with_gate(thickness):
    offset = 0.1 * field * (interlayer + thickness * eps_ox / eps_hk) \
        + fixed_offset
    rate = gate_carriers * velocity * cross_section * np.exp(
        -2 * (kappa_ox * (interlayer - depth) + kappa_hk * thickness))
    G = K.copy()
    for neutral, charged, r, a in [(0, 1, relax_a, level_a),
                                   (3, 2, relax_b, level_b)]:
        G[charged, neutral] += rate * np.exp(-barrier(r, offset - a) / kT)
        G[neutral, charged] += rate * np.exp(-barrier(r, a - offset) / kT)
    return set_diagonal(G), offset


charged = pi[1] + pi[2]
gate_thick, offset_thick = with_gate(highk_thickness)
gate_thin, offset_thin = with_gate(2.0)
charged_thick = null_vector(gate_thick)[1:3].sum()
charged_thin = null_vector(gate_thin)[1:3].sum()
assert abs(charged_thick / charged - 1) < 0.02
tau_thick = 1 / relaxation_rates(gate_thick)[0]
assert abs(tau_thick / tau[0] - 1) < 0.02

# Threshold shift for a uniform sheet of the same total charge
area = 100e-9 * 50e-9
to_gate = interlayer - depth + highk_thickness * eps_ox / eps_hk
step = q * to_gate * 1e-9 / (const.epsilon_0 * eps_ox * area) * 1e3
breakdown = 12.0

print(f"Temperature {temperature:.2f} K, kT {kT:.5f} eV")
print(f"Interlayer field {field:.1f} MV/cm, defect depth {depth:.1f} nm")
print(f"Trap levels above E_F: a {level_a:.3f}, a' {level_b:.3f} eV")
print(f"Hole sheet density {sheet*1e-4:.3e} /cm2")
print(f"Hole density {hole_density:.3e} /cm3")
print(f"Tunnelling factor {tunnel:.3e}, prefactor {prefactor:.3e} 1/s")
print(f"Barriers 1->2' {barrier(relax_a, -level_a):.4f} eV, "
      f"2->1' {barrier(relax_b, level_b):.4f} eV")
for i, j in [(0, 1), (1, 0), (1, 2), (2, 1), (2, 3), (3, 2), (3, 0), (0, 3)]:
    print(f"Rate {NAMES[i]}->{NAMES[j]}: {K[j, i]:.2f} 1/s")
print(f"Trajectory: {n_events} events, {total_time:.1f} s simulated")
for i in range(4):
    print(f"Occupancy {NAMES[i]}: null {pi[i]:.5f}, "
          f"sim {occupancy[i]:.5f} +- {occ_error[i]:.5f}")
for i in range(4):
    print(f"State {NAMES[i]}: predicted error {predicted_error[i]:.5f}, "
          f"visit fraction {visits[i]:.4f}")
print(f"Ensemble: {n_runs} runs per start state and sampling time")
for k in range(3):
    print(f"Relaxation time {k+1}: eigenvalue {tau[k]*1e3:.4f} ms, "
          f"sim {tau_sim[k]*1e3:.4f} +- {tau_error[k]*1e3:.4f} ms")
print(f"Largest propagator deviation {worst_z:.2f} standard errors")
for name, value, s, e in zip(["Capture", "Emission"], [capture, emission],
                             passage_sim, passage_error):
    print(f"{name} time: formula {value*1e3:.3f} ms, "
          f"sim {s*1e3:.3f} +- {e*1e3:.3f} ms")
print(f"Two-state estimate {two_state*1e3:.4f} ms, error {100*gap:.2f} %")
print(f"Same error, metastable exits 100x faster: {100*gap_fast:.4f} %")
print(f"Charged occupancy {charged:.4f}")
print(f"Gate area {area*1e18:.0f} nm2, threshold step {step:.3f} mV")
print(f"Mean threshold shift {step*charged:.3f} mV (magnitude)")
print(f"Hole Fermi energy inside subband {eta*kT:.4f} eV")
print(f"Hole spread, rate factors {spread[0]:.2f}, {spread[1]:.2f}")
print(f"Phonon energy {phonon*1e3:.0f} meV, "
      f"rate factors {quantum[0]:.2f}, {quantum[1]:.2f}")
print(f"Barrier tilt, rate factor {tilt_factor:.3f}")
print(f"10 % softer charged state, factors {soft[0]:.2f}, {soft[1]:.2f}")
print(f"Slow time with these four factors multiplied {tau_corrected*1e3:.3f} ms")
print(f"Gate E_F above channel E_F: 4 nm {offset_thick:.3f} eV, "
      f"2 nm {offset_thin:.3f} eV")
print(f"Charged occupancy with gate, 4 nm HfO2 {charged_thick:.4f}")
print(f"Slow time with gate, 4 nm HfO2 {tau_thick*1e3:.4f} ms")
print(f"Charged occupancy with gate, 2 nm HfO2 {charged_thin:.4f}")
print(f"Field / rough breakdown field ({breakdown:.0f} MV/cm) "
      f"{field/breakdown:.2f}")
print("PASS")
```

Running it gives:

```
Temperature 398.15 K, kT 0.03431 eV
Interlayer field 5.0 MV/cm, defect depth 0.6 nm
Trap levels above E_F: a -0.070, a' 0.150 eV
Hole sheet density 1.078e+13 /cm2
Hole density 1.078e+20 /cm3
Tunnelling factor 2.617e-04, prefactor 2.821e+08 1/s
Barriers 1->2' 0.4857 eV, 2->1' 0.5778 eV
Rate 1->2': 200.73 1/s
Rate 2'->1: 1544.09 1/s
Rate 2'->2: 3210.03 1/s
Rate 2->2': 97.17 1/s
Rate 2->1': 13.69 1/s
Rate 1'->2: 1084.19 1/s
Rate 1'->1: 1338.96 1/s
Rate 1->1': 72.61 1/s
Trajectory: 800000 events, 2924.4 s simulated
Occupancy 1: null 0.18253, sim 0.18172 +- 0.00073
Occupancy 2': null 0.02373, sim 0.02381 +- 0.00006
Occupancy 2: null 0.78385, sim 0.78459 +- 0.00076
Occupancy 1': null 0.00990, sim 0.00988 +- 0.00005
State 1: predicted error 0.00069, visit fraction 0.1820
State 2': predicted error 0.00006, visit fraction 0.4126
State 2: predicted error 0.00073, visit fraction 0.3180
State 1': predicted error 0.00005, visit fraction 0.0874
Ensemble: 100000 runs per start state and sampling time
Relaxation time 1: eigenvalue 4.8873 ms, sim 4.9005 +- 0.0307 ms
Relaxation time 2: eigenvalue 0.4050 ms, sim 0.4042 +- 0.0025 ms
Relaxation time 3: eigenvalue 0.2046 ms, sim 0.2047 +- 0.0009 ms
Largest propagator deviation 1.88 standard errors
Capture time: formula 6.381 ms, sim 6.347 +- 0.020 ms
Emission time: formula 26.225 ms, sim 26.221 +- 0.086 ms
Two-state estimate 5.1324 ms, error 5.02 %
Same error, metastable exits 100x faster: 0.0517 %
Charged occupancy 0.8076
Gate area 5000 nm2, threshold step 1.095 mV
Mean threshold shift 0.884 mV (magnitude)
Hole Fermi energy inside subband 0.0315 eV
Hole spread, rate factors 1.60, 1.47
Phonon energy 50 meV, rate factors 1.81, 1.92
Barrier tilt, rate factor 1.149
10 % softer charged state, factors 1.92, 2.25
Slow time with these four factors multiplied 2.262 ms
Gate E_F above channel E_F: 4 nm 1.490 eV, 2 nm 1.295 eV
Charged occupancy with gate, 4 nm HfO2 0.8075
Slow time with gate, 4 nm HfO2 4.8871 ms
Charged occupancy with gate, 2 nm HfO2 0.0594
Field / rough breakdown field (12 MV/cm) 0.42
PASS
```
